# The dimer-to-atom pressure ratio for congruent free evaporation, part 2

A compound AB evaporates into vacuum as atoms A (mass \(m_A\)) and dimers B\(_2\) (mass \(m_2\)). Evaporation is congruent when A and B are lost in equal numbers. The pressures \(p_A\) and \(p_2\) are those of the vapour that would balance the surface. At surface temperature \(T\), the fluxes per unit area and time are \(J_i=p_i/\sqrt{2\pi m_ikT}\), with \(k\) the Boltzmann constant. An evaporation coefficient \(\alpha\) multiplies the emitted flux. Unless stated otherwise, it is 1 for both species, nothing returns, and no other species carries A or B away. Congruence then requires

\[
\frac{p_2}{p_A}=r,\qquad r=\frac12\sqrt{\frac{m_2}{m_A}} .
\]

For other pressures, the number of B atoms lost per A atom is \((p_2/p_A)/r\).

The solid, assumed to keep internal equilibrium at its surface, imposes

\[
p_A\sqrt{p_2}=K,\qquad
K=\exp\!\left(\frac SR-\frac H{RT}\right),
\]

with pressures in bar and \(R\) the gas constant. \(H\) and \(S\) are the enthalpy and entropy of the reaction turning one formula unit of solid into one atom A and half a dimer. At congruence, \(p_A=(K/\sqrt r)^{2/3}\).

With \(y=\ln p_2\), the total molecular flux \(F=J_A+J_2\) obeys, at fixed \(K\) and \(T\),

\[
\frac{dF}{dy}=-\frac12J_A+J_2,
\]

and is least at congruence. The total pressure is least at \(p_2/p_A=1/2\).

The example is GaAs at 850 K, with A = Ga and B\(_2\) = As\(_2\), and illustrative values \(H=475\) kJ/mol and \(S=215\) J/(mol K). These give \(r=0.733\), \(K=1.10\times10^{-18}\) bar\(^{3/2}\), and congruent pressures \(p_A=8.9\times10^{-10}\) Torr and \(p_2=6.5\times10^{-10}\) Torr. The Ga flux is \(1.28\times10^{11}\) cm\(^{-2}\) s\(^{-1}\), and the surface recedes at about 0.2 nm/h. Tabulated data tend to give a lower \(H\) and higher pressures.

### Does the surface find the required ratio?

The condition so far says what congruent evaporation needs. Whether a surface reaches it depends on how the pressures respond to the composition. Consider a slab thin enough to stay uniform, and let \(s\) be the number of B atoms minus the number of A atoms, per unit area of evaporating surface. An A atom that leaves raises \(s\) by one, and a dimer that leaves lowers it by two:

\[
\frac{ds}{dt}=J_A-2J_2 .
\]

A simple model of the response is an activity of B that grows as \(e^{s/s_0}\), with a constant \(s_0\). The dimer contains two B atoms, so its pressure varies as the square of that activity:

\[
p_2=p_{\rm ref}\,e^{2s/s_0},\qquad
p_A=\frac K{\sqrt{p_2}}\propto e^{-s/s_0}.
\]

Let \(J_c\) be the flux of A at congruence, and \(\delta\) the departure of \(s\) from its congruent value. At \(\delta=0\) both \(J_A\) and \(2J_2\) equal \(J_c\), so in general

\[
\frac{d\delta}{dt}=J_c\left(e^{-\delta/s_0}-e^{2\delta/s_0}\right).
\]

The right side is negative for \(\delta>0\) and positive for \(\delta<0\). The slab returns to congruence from either side. A surplus of B speeds up the loss of B and slows that of A, which removes the surplus. For small departures, \(e^x\approx1+x\) gives

\[
\frac{d\delta}{dt}\approx-\frac{3J_c}{s_0}\,\delta,
\qquad
\tau=\frac{s_0}{3J_c}.
\]

The deviation decays as \(e^{-t/\tau}\). Of the factor 3, one part comes from the changed loss of A and two parts from the changed loss of B.

This motion is linked to the minimum found earlier. Since \(dF/dy=J_2-J_A/2\), one has \(ds/dt=-2\,dF/dy\). In the model \(dy/dt=(2/s_0)\,ds/dt\), and so

\[
\frac{dF}{dt}=\frac{dF}{dy}\frac{dy}{dt}
=-\frac4{s_0}\left(\frac{dF}{dy}\right)^2\le0 .
\]

The total molecular flux falls until the slab evaporates congruently. The atom balance causes this. No separate principle of least evaporation is needed.

For a numerical test I chose \(s_0=10^{13}\) cm\(^{-2}\), a model value and not a property of GaAs. The GaAs flux at 850 K then gives

\[
\tau=\frac{10^{13}}{3\times1.278\times10^{11}}\ \text{s}=26\ \text{s}.
\]

Two integrations in time began with \(p_2\) at 20 times and at 0.05 times the reference pressure \(7.5\times10^{-10}\) Torr. After \(60\tau\) both had reached the ratio 0.7330. A small deviation from congruence had fallen to 0.3679 of its initial value after one \(\tau\), in agreement with \(e^{-1}\).

At 0.2 nm/h the slab loses about 0.0015 nm during one \(\tau\) and 0.09 nm during \(60\tau\). If it is many nanometres thick, its thickness, and with it \(s_0\), can be held constant. In a thick crystal with slow diffusion the surface layer can differ from the interior. The receding surface then also takes in the surplus of the bulk, and once the surface layer has become steady, the loss matches the bulk composition. It is 1:1 to the accuracy with which the crystal itself is 1:1.

### How the rate changes with temperature

With \(p_A=(K/\sqrt r)^{2/3}\), the logarithm of the congruent flux is

\[
\ln J_A=\text{const}-\frac{2H}{3RT}-\frac12\ln T .
\]

The last term comes from the factor \(\sqrt T\) in the denominator of the flux. The apparent activation energy is defined by \(E=-R\,d\ln J_A/d(1/T)\). Put \(b=1/T\), so that \(-\tfrac12\ln T=\tfrac12\ln b\), whose derivative with respect to \(b\) is \(1/(2b)=T/2\). Hence

\[
E=\frac23H-\frac{RT}{2}.
\]

The factor \(2/3\) has a simple meaning. One formula unit produces one atom and half a dimer, or \(3/2\) molecules, so \(2H/3\) is the enthalpy per mole of molecules. With the \(H\) assumed for the GaAs example, at 850 K,

\[
E=316.7-3.5=313\ \text{kJ/mol}=3.25\ \text{eV per molecule}.
\]

If \(p_2\) were held fixed from outside, \(p_A\) would be proportional to \(K\) and the first term would be \(H\) instead of \(2H/3\). A measured slope therefore depends on what controls the dimer pressure.

### The limit set by liquid A

The solid can lose its elements equally for long only if no second phase forms. The pressure of A above its own pure liquid is

\[
p_{\rm liq}=\exp\!\left(\frac{S_v}{R}-\frac{H_v}{RT}\right)\ \text{bar},
\]

where \(H_v\) and \(S_v\) are the enthalpy and entropy of vaporization. If the congruent \(p_A\) exceeds \(p_{\rm liq}\), the surface is supersaturated in A and droplets can form. I neglect any B dissolved in the liquid. Taking logarithms,

\[
R\ln\frac{p_A}{p_{\rm liq}}
=\left(\frac23S-S_v-\frac R3\ln r\right)
-\frac1T\left(\frac23H-H_v\right).
\]

The term in \(\ln r\) comes from \((\sqrt r)^{-2/3}=r^{-1/3}\). Setting the left side to zero gives the limiting temperature

\[
T_c=\frac{\tfrac23H-H_v}{\tfrac23S-S_v-\tfrac R3\ln r}.
\]

When numerator and denominator are both positive, the congruent pressure is below \(p_{\rm liq}\) for \(T<T_c\) and above it for \(T>T_c\).

For gallium I use the illustrative values \(H_v=278\) kJ/mol and \(S_v=104\) J/(mol K). At 850 K they give a liquid pressure five to ten times below that from thermochemical tables. The congruent pressure of the example is also too low, so the two errors partly cancel in the ratio \(p_A/p_{\rm liq}\). With \(\ln r=-0.311\),

\[
T_c=\frac{316.7-278}{143.3-104+0.86}\times10^3\ \text{K}
\approx960\ \text{K}.
\]

The numerator is a small difference of large numbers, so \(T_c\) is poorly determined. Moving \(H\) by 5 kJ/mol, about one per cent, with the other inputs fixed, moves \(T_c\) by 83 K. The limit becomes 879 K for the lower value and 1045 K for the higher. At 850 K the ratio \(p_A/p_{\rm liq}\) is 0.53, or 0.85 with the lower \(H\). The example stays below saturation in both cases, but the margin is narrow in the second. Other reasonable inputs can place \(T_c\) on either side of 850 K, so this does not show that real GaAs is below saturation there.

Once liquid A is present and in equilibrium with the surface, it holds \(p_A\) at \(p_{\rm liq}\). The solid then sets \(p_2=(K/p_{\rm liq})^2\), and the loss ratio is

\[
\frac{\text{B lost}}{\text{A lost}}
=\frac{p_2}{r\,p_{\rm liq}}
=\frac{K^2}{r\,p_{\rm liq}^3}
=\left(\frac{p_{A,c}}{p_{\rm liq}}\right)^3 .
\]

The last step uses \(K^2=r\,p_{A,c}^3\), where \(p_{A,c}\) is the congruent pressure. At \(T_c\) the ratio is one, so the two regimes join.

At 1000 K the example gives 1.7. For every gallium atom that evaporates, about 1.7 formula units decompose and 0.7 gallium atoms stay behind as liquid. At 850 K the ratio would be \(0.529^3=0.15\), so droplets already present would shrink. Above \(T_c\), congruent evaporation can persist only while droplets fail to nucleate.

### Other arsenic molecules

Real arsenic vapour also contains As\(_4\) and As. Let \(p_4\) and \(p_1\) be the pressures of tetramers and monomers of B, with masses \(2m_2\) and \(m_2/2\). The balance becomes

\[
J_A=2J_2+4J_4+J_1 .
\]

Relative to the dimer term, the two new contributions are

\[
\frac{4J_4}{2J_2}=2\,\frac{p_4}{p_2}\sqrt{\frac{m_2}{2m_2}}
=\sqrt2\,\frac{p_4}{p_2},
\qquad
\frac{J_1}{2J_2}=\frac12\,\frac{p_1}{p_2}\sqrt{\frac{m_2}{m_2/2}}
=\frac{1}{\sqrt2}\,\frac{p_1}{p_2}.
\]

Factoring out \(2J_2\) and solving for the pressure ratio gives

\[
\frac{p_2}{p_A}=
\frac{r}{1+\sqrt2\,p_4/p_2+p_1/(\sqrt2\,p_2)} .
\]

Tetramers and monomers carry B but no A, so each lowers the dimer pressure that is needed. Without them the original ratio returns.

To size the effect I assume that all arsenic species are in mutual equilibrium. For As\(_2\to2\)As, rough values of 385 kJ/mol and 115 J/(mol K) give \(p_1/p_2=1.6\times10^{-3}\), a correction of about 0.1 per cent. The tetramer is less certain. For 2As\(_2\to\)As\(_4\) I take a rough entropy of \(-150\) J/(mol K) and two rough enthalpies. With \(-230\) kJ/mol, \(p_4/p_2\) is \(1.7\times10^{-6}\) and the required ratio is 0.732. With \(-300\) kJ/mol, \(p_4/p_2\) is 0.033 and the ratio is 0.699, about 5 per cent below \(r\). In equilibrium \(p_4/p_2\) is proportional to \(p_2\), so the low pressures of the example understate this effect. A dimer pressure ten times higher would give \(p_4/p_2=0.33\) and a required ratio of about 0.50. If tetramers form slowly on the surface, the equilibrium estimate does not apply.

### Unequal evaporation coefficients

Let the coefficients be \(\alpha_A\) and \(\alpha_2\). The balance of emitted atoms is \(\alpha_AJ_A=2\alpha_2J_2\), so the balancing pressures must obey

\[
\frac{p_2}{p_A}=\frac{\alpha_A}{\alpha_2}\,r .
\]

If gallium has \(\alpha_A=1\) and the dimer has \(\alpha_2=0.5\), the required ratio doubles to 1.47. Putting this ratio in place of \(r\) in \(p_A=(K/\sqrt r)^{2/3}\) multiplies \(p_A\) by \(0.5^{1/3}=0.79\). The gallium flux falls by the same factor. Of the effects sized here for the ratio in vacuum, this is the largest.

The emitted vapour behaves differently. If the coefficients do not depend on velocity, its one-sided densities are \(\alpha_i p_i/(2kT)\), and their ratio is

\[
\frac{\alpha_2p_2}{\alpha_Ap_A}=r .
\]

Thus \(r\) still describes the vapour that leaves, while the vapour that would balance the surface has another composition. The equality of coefficients is needed for the second reading and not for the first.

### Halides and an incident beam

If a halogen-bearing gas removes A as a halide at an atom flux \(J_X\), the balance is \(J_A+J_X=2J_2\). Dividing by \(J_A\) and using \(2J_2/J_A=(p_2/p_A)/r\),

\[
\frac{p_2}{p_A}=r\left(1+\frac{J_X}{J_A}\right).
\]

The halide carries part of A, so more B must leave for each free atom A. The plain ratio returns when \(J_X\ll J_A\). This form still assumes that each molecule leaves without collisions. In a flowing gas at ordinary reactor pressures, collisions are frequent and the factor \(\sqrt{m_2/m_A}\) no longer follows from free flight.

An incident dimer beam also changes the balance. Let its flux equal that of a vapour of pressure \(p_{\rm in}\) at the surface temperature, and let all its dimers be able to condense. In a steady state without deposition of A, the net loss of B is \(2(J_2-J_{\rm in})\), and equating it to \(J_A\) gives

\[
p_2=r\,p_A+p_{\rm in}.
\]

Suppose that \(p_{\rm in}\) is 100 times the congruent dimer pressure. Then \(p_2\) is close to \(p_{\rm in}\), and \(p_A=K/\sqrt{p_2}\) falls to about one tenth of its congruent value. The beam slows the loss of the solid by the same factor, provided that no condensed B forms.

### The example beside a real chamber

Temperatures near 850 K are in the range used to clean and grow GaAs in molecular-beam epitaxy. There the wafer is normally kept under an arsenic beam, so the assumption of free evaporation does not hold there; the preceding estimate shows a tenfold change in gallium loss for a hundredfold excess of arsenic. Collisions matter little at these pressures. With a rough collision diameter of 0.5 nm, the mean free path \(kT/[\sqrt2\,\pi d^2(p_A+p_2)]\) is about 50 km, far larger than a chamber. Gallium droplets on GaAs heated in vacuum are a known effect, with an onset of roughly 900 K. The range of 879 to 1045 K, found by varying \(H\) alone, includes that temperature. Errors in the other inputs widen the range further, so the model does not predict the onset. The ratio 0.733 is much firmer than the pressures, because it needs the masses and the stated conditions but no thermochemical data. The numerical output below lists the values used here.

## Values computed for the example and the checks

```
Ga atomic mass: 69.723 u
As2 mass: 149.843 u
mass ratio As2/Ga: 2.1491
required pressure ratio r: 0.7330
ratio from atom balance: 0.7330
temperature: 850 K
rough H, S of GaAs evaporation: 475 kJ/mol, 215 J/mol/K
rough H_v, S_v of Ga: 278 kJ/mol, 104 J/mol/K
K: 1.099e-18 bar^1.5
congruent Ga pressure: 8.857e-10 Torr
congruent As2 pressure: 6.492e-10 Torr
congruent Ga pressure: 1.181e-12 bar
Ga flux: 1.278e+11 atoms/cm2/s
As2 flux: 6.390e+10 dimers/cm2/s
rough cell edge: 0.565 nm
GaAs pair density: 2.218e+22 /cm3
thickness loss: 0.207 nm/h
B/A atom loss at pressure ratio 1/2: 0.6821
pressure ratio at minimum total flux: 0.7330
pressure ratio at minimum total pressure: 0.5000
slab model s0: 1.0e+13 /cm2
slab model p_2 at s = 0: 7.501e-10 Torr
slab relaxation time s0/(3 J_A): 26.08 s
deviation left after that time: 0.3679
start p_2 factor 20.00, final ratio: 0.7330
start p_2 factor 0.05, final ratio: 0.7330
apparent activation energy: 313.13 kJ/mol
apparent activation energy: 3.245 eV
liquid Ga pressure at 850 K: 1.675e-09 Torr
Ga saturation p_A/p_liquid: 0.529
Ga saturation with H lower by 5 kJ/mol: 0.848
T_c with H shifted -5 kJ/mol: 879 K
T_c with H shifted +0 kJ/mol: 962 K
T_c with H shifted +5 kJ/mol: 1045 K
As/Ga atom loss over liquid Ga at 1000 K: 1.735
rough S of 2 As2 -> As4: -150 J/mol/K
rough H, S of As2 -> 2 As: 385 kJ/mol, 115 J/mol/K
As4 enthalpy -230 kJ/mol: p_4/p_2 = 1.72e-06
  p_1/p_2 = 1.61e-03, corrected ratio = 0.7322
As4 enthalpy -300 kJ/mol: p_4/p_2 = 3.34e-02
  p_1/p_2 = 1.63e-03, corrected ratio = 0.6991
As2 relative evaporation coefficient: 0.50
  required ratio then: 1.4660
  Ga flux relative to equal coefficients: 0.7937
rough collision diameter: 0.5 nm
mean free path: 51.6 km
```
